\section*{Thermal enhancement of Fowler-Nordheim current through silicon dioxide}

\section*{Problem}

A metal gate injects electrons into an 8.0 nm film of SiO$_2$. The oxide field is 10 MV/cm, the barrier is $\phi=3.15$ eV measured from the gate Fermi level, and the electron mass in the oxide is $m=0.42\,m_0$. The occupied band of the gate is 10 eV deep, with electron mass $m_e=m_0$. The barrier is triangular, without image force, and transverse momentum is conserved at the interface.

\begin{enumerate}
\item Find the tunnelling exponent for an electron of given total and transverse energy, and reduce the current to one integral over total energy.
\item Find the current density at 0 K.
\item Find the ratio $R=J(T)/J(0)$ when $\phi$, $m$ and the field are held fixed, and state where the result fails.
\item Evaluate $R$ at 300 K and estimate how far the approximations affect it.
\item Decide whether $R$ would describe the measured temperature dependence of a real device, and whether it applies to a silicon accumulation layer.
\end{enumerate}

\section*{Solution}

\subsection*{1. Exponent and energy integral}

Let $e>0$ be the elementary charge and $F>0$ the magnitude of the oxide field. The coordinate $x$ runs from the gate into the oxide. The total energy $E$ is measured from the gate Fermi level, and $E_t=\hbar^2k_t^2/(2m_e)$ is the transverse kinetic energy in the gate. In equations $\phi$ is an energy.

The oxide conduction-band edge lies at $\phi-eFx$. Since $k_t$ is conserved, the transverse kinetic energy in the oxide is
\begin{equation}
\frac{\hbar^2k_t^2}{2m}=rE_t,\qquad r=\frac{m_e}{m}.
\end{equation}
In the forbidden region the normal wave number is $i\kappa$, so that
\begin{equation}
E=\phi-eFx+rE_t-\frac{\hbar^2\kappa^2}{2m}.
\end{equation}
Solving for $\kappa$ gives
\begin{equation}
\kappa=\frac{\sqrt{2m(w-eFx)}}{\hbar},\qquad w=\phi-E+rE_t .
\end{equation}
The effective barrier $w$ is lowered by total energy and raised by transverse motion. The electron emerges where $eFx=w$. The WKB transmission, with its prefactor set to one, is $e^{-S}$, where
\begin{align}
S(w)&=2\int_0^{w/(eF)}\kappa\,dx
=\frac{2\sqrt{2m}}{\hbar}\int_0^{w/(eF)}\sqrt{w-eFx}\,dx\nonumber\\
&=\frac{2\sqrt{2m}}{\hbar eF}\int_0^w\sqrt{u}\,du
=\frac{4\sqrt{2m}}{3\hbar eF}\,w^{3/2}.
\end{align}
The third form uses $u=w-eFx$. At the Fermi level with $E_t=0$ the tunnelling distance is $3.15$ nm, shorter than the oxide, so the barrier is indeed triangular.

The current is a sum over gate states, with a factor 2 for spin:
\begin{equation}
J=2e\int\frac{d^3k}{(2\pi)^3}\,v_x f(E)e^{-S},\qquad f(E)=\frac{1}{1+e^{E/kT}} .
\end{equation}
The return current is neglected, because the 8.0 V drop places the occupied collector states far below the energies that matter here. At fixed $k_t$, $v_x\,dk_x=dE/\hbar$. The transverse element is $d^2k_t=2\pi k_t\,dk_t=(2\pi m_e/\hbar^2)\,dE_t$. Therefore
\begin{equation}
J=\frac{em_e}{2\pi^2\hbar^3}\int dE\,f(E)\int_0^\infty dE_t\,e^{-S(w)} .
\end{equation}
The finite band depth has been replaced by infinity in both integrals; the decay energies found below justify this.

At fixed $E$, $dE_t=dw/r$, and $m_e/r=m$. Hence
\begin{equation}
J=\frac{em}{2\pi^2\hbar^3}\int dE\,f(E)\int_{\phi-E}^{\infty}dw\,e^{-S(w)} .
\label{full}
\end{equation}
The gate mass has dropped out. A larger $m_e$ supplies more transverse states, but each unit of $E_t$ then costs more barrier, and the two effects cancel for a deep band and a unit prefactor.

Now expand the exponent about $w=\phi$:
\begin{equation}
S(w)\simeq B+c(w-\phi)=B-cE+crE_t .
\end{equation}
The coefficients are
\begin{equation}
c=S'(\phi)=\frac{2\sqrt{2m\phi}}{\hbar eF},\qquad
B=S(\phi)=\frac23\,c\phi .
\label{cB}
\end{equation}
The next term is $\tfrac12S''(\phi)(w-\phi)^2$ with $S''(\phi)=c/(2\phi)$. At a displacement $1/c$ it equals $1/(4c\phi)$, which is small when $c\phi\gg1$. The inner integral in (\ref{full}) becomes
\begin{equation}
\int_{\phi-E}^{\infty}dw\,e^{-B-c(w-\phi)}=\frac{e^{-B}e^{cE}}{c},
\end{equation}
and the current is
\begin{equation}
J(T)=\frac{em\,e^{-B}}{2\pi^2\hbar^3c}\int_{-\infty}^{\infty}f(E)e^{cE}\,dE .
\label{lin}
\end{equation}

\subsection*{2. Zero temperature}

At 0 K all states below $E=0$ are filled and all others are empty. The integral in (\ref{lin}) is then $\int_{-\infty}^0e^{cE}dE=1/c$. From (\ref{cB}), $c^2=8m\phi/(\hbar eF)^2$, so
\begin{equation}
J(0)=\frac{em\,e^{-B}}{2\pi^2\hbar^3}\,\frac{\hbar^2e^2F^2}{8m\phi}
=\frac{e^3F^2}{16\pi^2\hbar\phi}\,e^{-B}
=\frac{e^3F^2}{8\pi h\phi}\,e^{-B},
\label{J0}
\end{equation}
where $h=2\pi\hbar$. The oxide mass remains only in $B$.

For the given field, $eF=1$ eV/nm. The decay constant at the gate interface is $\sqrt{2m\phi}/\hbar=5.893$ nm$^{-1}$, and thus
\begin{align}
c&=\frac{2\times5.893\ \mathrm{nm^{-1}}}{1\ \mathrm{eV/nm}}=11.786\ \mathrm{eV^{-1}},\\
B&=\tfrac23\times11.786\times3.15=24.75 .
\end{align}
The prefactor in (\ref{J0}) is about $4.9\times10^7$ A/cm$^2$ and $e^{-B}$ is about $1.8\times10^{-11}$. Their product is $J(0)=8.7\times10^{-4}$ A/cm$^2$.

Below the Fermi level the emitted distribution decays with the energy constant $1/c=85$ meV, so a fraction $1-e^{-1}$, or 63 percent, of the current comes from the top 85 meV. The decay energy in $E_t$ is $1/(rc)=0.42\times85=36$ meV. Both are far smaller than the band depth of 10 eV, so the extended limits are justified.

\subsection*{3. Finite temperature}

Put $E=kTx$ and $a=ckT$. The integral in (\ref{lin}) is $kT\,K$, with
\begin{equation}
K=\int_{-\infty}^{\infty}\frac{e^{ax}}{1+e^x}\,dx .
\end{equation}
The integrand behaves as $e^{ax}$ on the far left and as $e^{-(1-a)x}$ on the far right, so the integral converges for $0<a<1$.

Integrate $g(z)=e^{az}/(1+e^z)$ anticlockwise around the rectangle with corners $\pm L$ and $\pm L+2\pi i$. On the upper side $g(x+2\pi i)=e^{2\pi ia}g(x)$, and this side is traversed from right to left. On the vertical sides $|g|$ is at most $e^{aL}/(e^L-1)$ and $e^{-aL}/(1-e^{-L})$; both vanish as $L\to\infty$. The enclosed pole is at $z=i\pi$. The derivative of the denominator there is $e^{i\pi}=-1$, so the residue is $-e^{i\pi a}$. The residue theorem gives
\begin{equation}
(1-e^{2\pi ia})K=-2\pi i\,e^{i\pi a}.
\end{equation}
Division by $e^{i\pi a}$ turns the left side into $(e^{-i\pi a}-e^{i\pi a})K=-2i\sin(\pi a)\,K$. Hence $K=\pi/\sin(\pi a)$. The ratio of the integral at $T$ to its value $1/c$ at 0 K is
\begin{equation}
R=\frac{J(T)}{J(0)}=ckT\,K=\frac{\pi ckT}{\sin(\pi ckT)},\qquad ckT<1 .
\label{R}
\end{equation}

\paragraph{Why heating raises the current.}
The Fermi function satisfies $1-f(-\delta)=f(\delta)$: the probability of a hole at depth $\delta$ equals that of an electron at height $\delta$. The change of the integral is therefore
\begin{equation}
\int_0^\infty f(\delta)\left(e^{c\delta}-e^{-c\delta}\right)d\delta
=2\int_0^\infty\frac{\sinh(c\delta)}{1+e^{\delta/kT}}\,d\delta>0 .
\end{equation}
Each promoted electron gains more transmission than was lost with the state it left.

\paragraph{Low temperature.}
Let $y=\pi ckT$. Expanding the sine gives
\begin{align}
R&=\left(1-\frac{y^2}{6}+\frac{y^4}{120}-\cdots\right)^{-1}\nonumber\\
&=1+\frac{y^2}{6}+\left(\frac1{36}-\frac1{120}\right)y^4+\cdots
=1+\frac{y^2}{6}+\frac{7y^4}{360}+\cdots .
\end{align}
Because $c\propto1/F$, the leading enhancement varies as $T^2/F^2$. A stronger field makes transmission less sensitive to energy, and so makes the relative thermal effect smaller.

\paragraph{Upper limit.}
As $a\to1$, $\sin(\pi a)=\sin[\pi(1-a)]\simeq\pi(1-a)$, so $R\simeq1/(1-a)$. This divergence belongs to the linearised exponent. High above the Fermi level the integrand falls as $e^{-(1/kT-c)E}$, and the fall becomes slow as $ckT$ approaches one. Emission then comes from energies where the expansion about $w=\phi$ no longer holds. In the example $ckT=1$ at 985 K. Formula (\ref{R}) loses accuracy before that temperature is reached. Compared with (\ref{full}) integrated with the full $S(w)$, it is too low by at most 1 percent up to 600 K, and too high by 2 percent at 700 K, 11 percent at 800 K and 56 percent at 900 K. The full ratio stays finite, about 11 at 980 K.

\subsection*{4. The value at 300 K}

With $kT=25.85$ meV,
\begin{align}
ckT&=11.786\times0.02585=0.3047,\\
\pi ckT&=0.9572,\qquad \sin(0.9572)=0.8176,\\
R&=\frac{0.9572}{0.8176}=1.171 .
\end{align}
The thermal enhancement is \textbf{17 percent} of the 0 K current, and the current density rises to $1.02\times10^{-3}$ A/cm$^2$. The quadratic term alone gives 15.3 percent. The quartic term adds $7(0.9572)^4/360=0.016$, which brings the series to 16.9 percent.

Several $kT$ above the Fermi level, the emitted distribution falls exponentially with the energy constant $1/(1/kT-c)=1/(38.7-11.8)$ eV, or 37 meV. This exceeds $kT$ because the rising transmission partly offsets the falling occupation.

\paragraph{Linearisation.}
Equation (\ref{full}) can be integrated numerically with the full $S(w)$. At the same field and barrier this gives the following ratios.
\begin{center}
\begin{tabular}{ccc}
$T$ (K) & $R$ from (\ref{R}) & $R$ with full $S(w)$\\
77 & 1.010 & 1.011\\
300 & 1.171 & 1.177\\
400 & 1.334 & 1.345
\end{tabular}
\end{center}
At 300 K the linearisation thus changes the enhancement by about 0.6 percentage points. For the current itself, $S(w)$ is convex and lies above its tangent, so the full integral is smaller than (\ref{J0}). The difference at 0 K is 3.7 percent of the closed-form value at 10 MV/cm and 1.9 percent at 5 MV/cm. It roughly halves with the field, as expected from the small parameter $1/(c\phi)\propto F$.

\paragraph{The WKB prefactor.}
The Schr\"odinger equation in a linear potential has Airy-function solutions. Matching them to plane waves in the gate gives the transmission without WKB, for a potential that continues to fall without a collector interface. Integration over both energies gives $R=1.176$ for $m_e=m_0$ and $R=1.174$ for $m_e=0.42\,m_0$. For $m_e=m_0$ the 0 K current is 1.99 times the full WKB value, yet $R$ hardly changes. A transmission prefactor cancels in the ratio to the extent that it is constant over the emitted energies. In a real 8 nm film, a sharp collector interface reflects part of the emerging wave. If the electrons stay coherent across the oxide, the resulting interference makes the prefactor vary with energy. It is not included in the values above, and it need not be small. For fully coherent transport into a sharp metal collector with the same band parameters as the gate, $R$ is 1.20 at 8.0 nm and varies between about 1.14 and 1.21 as the thickness runs from 7.8 to 8.2 nm at the same field. Scattering in the oxide conduction band and thickness variations would reduce this swing.

\paragraph{Image force.}
The image force adds $-e^2/(16\pi\epsilon_0\epsilon_{\rm opt}x)$ to the barrier. With a rough optical permittivity $\epsilon_{\rm opt}=2.1$, the full WKB current at 0 K rises by a factor of 12, while $R$ moves from 1.177 to 1.183. The absolute current is therefore far less certain than the thermal ratio.

\paragraph{Oxide mass.}
Since $c\propto\sqrt m$, the fitted mass matters moderately. With $m=0.50\,m_0$ and the other parameters unchanged, (\ref{R}) gives $R=1.208$.

\paragraph{Oxide band shape.}
The gate Fermi level lies 3.15 eV deep in the oxide gap, where a parabolic band is itself an approximation. Let $\kappa(u)$ be the decay constant at energy $u$ below the oxide band edge, for $E_t=0$. Then $S(w)=(2/eF)\int_0^w\kappa(u)\,du$, and its slope is $c=2\kappa(\phi)/(eF)$ for any band shape. The two-band form $\kappa^2=2mu(1-u/E_g)/\hbar^2$, with a rough gap $E_g=9$ eV, multiplies $c$ by $\sqrt{1-3.15/9}=0.806$. With $m=0.42\,m_0$ this gives $R=1.107$. If $m$ is raised to $0.533\,m_0$ to restore $B=24.75$, the result is $R=1.138$. The enhancement is then 11 to 14 percent instead of 17, a larger change than those found above for the linearisation, the collector-free WKB prefactor and the image force, and comparable with the swing from coherent collector interference.

\subsection*{5. Real devices and the silicon emitter}

\paragraph{Changes of barrier and field.}
Equation (\ref{R}) holds $\phi$ and $F$ fixed. To see how strict this condition is, take the logarithm of (\ref{J0}) and use $B\propto\phi^{3/2}/F$:
\begin{align}
\frac{\partial\ln J(0)}{\partial\phi}&=-\frac1\phi-\frac{3B}{2\phi}
=-\left(c+\frac1\phi\right)=-12.1\ \mathrm{eV^{-1}},\\
\frac{\partial\ln J(0)}{\partial\ln F}&=2+B=26.75 .
\end{align}
The enhancement corresponds to $\ln R=0.158$. A barrier reduction of $0.158/12.1$ eV, or 13 meV, would imitate it. So would a field increase of $0.158/26.75$, or 0.59 percent. If the barrier fell by an illustrative 30 meV between 0 and 300 K, that alone would multiply the current by 1.44. A measured temperature dependence therefore cannot be assigned to the Fermi distribution unless any changes of the barrier and the field with temperature are known to well within these amounts.

\paragraph{Trapped charge.}
Let a sheet of $N=10^{12}$ cm$^{-2}$ electrons be trapped in the middle of the oxide at fixed gate voltage. Gauss's law makes the field on the collector side larger than that on the gate side by $eN/(\epsilon_0\epsilon_r)$. The fixed voltage keeps the mean of the two fields at $F$. The field at the gate is thus reduced by
\begin{equation}
\Delta F=\frac{eN}{2\epsilon_0\epsilon_r}=0.23\ \mathrm{MV/cm}\qquad(\epsilon_r=3.9).
\end{equation}
By (\ref{J0}) the current drops to 0.53 of its initial value, a larger change than the thermal one.

\paragraph{Comparison with practice.}
A barrier near 3 eV and an oxide mass near $0.4\,m_0$ are typical rough values for electron injection into SiO$_2$, and an 8 nm film is comparable with tunnel oxides in floating-gate memories. A field of 10 MV/cm is high: it belongs to programming or accelerated stress and lies close to breakdown. If the film withstood a rough 10 C/cm$^2$, the calculated current at 300 K would pass that charge in $10/(1.02\times10^{-3})$ s, or 2.7 h. Such stress can trap charge in the oxide, and the estimate above shows the size of the resulting error for one assumed sheet density. The value $R=1.17$ is a property of the model with fixed barrier and field, not a prediction of the total change on heating a device.

\paragraph{Silicon accumulation layer.}
A silicon accumulation layer is not a deep three-dimensional band. Its electrons occupy subbands, in which the energy of normal motion is quantised. As an estimate, take a (100) surface, keep one subband with two valleys and transverse mass $m_t=0.19\,m_0$, fix its bottom $E_0$, and retain the slope $c$ found above. Putting $E=E_0+E_t$ and $r=m_t/m$ in $w$ gives
\begin{equation}
w=\phi-E_0-\left(1-\frac{m_t}{m}\right)E_t .
\end{equation}
The escape rate then varies as $e^{\beta E_t}$, with
\begin{equation}
\beta=c\left(1-\frac{m_t}{m}\right)=11.786\times(1-0.452)=6.45\ \mathrm{eV^{-1}} .
\end{equation}
At fixed oxide field the sheet density is fixed at $\epsilon_0\epsilon_rF/e=2.16\times10^{13}$ cm$^{-2}$. Division by the constant density of states $2m_t/(\pi\hbar^2)$, which includes spin and both valleys, places the 0 K Fermi level $\mu_0=136$ meV above the subband bottom.

Since $\mu_0$ is about $5kT$ at 300 K, the chemical potential at fixed density stays close to $\mu_0$. The Sommerfeld expansion then gives
\begin{equation}
\int_0^\infty f\,e^{\beta E_t}\,dE_t\simeq\frac{e^{\beta\mu_0}-1}{\beta}
+\frac{\pi^2}{6}(kT)^2\beta e^{\beta\mu_0}.
\end{equation}
Division of the second term by the first gives the relative enhancement
\begin{equation}
\frac{\pi^2}{6}\,\frac{(\beta kT)^2}{1-e^{-\beta\mu_0}}
=\frac{1.645\times0.0278}{1-0.416}=0.078 .
\end{equation}
Numerical integration with the chemical potential adjusted to keep the density fixed gives 8.0 percent. Relative to the quadratic metal-gate term $\pi^2(ckT)^2/6$, the Sommerfeld estimate is smaller by the factor $(1-m_t/m)^2/(1-e^{-\beta\mu_0})=0.300/0.584=0.51$. The numerator comes from the weaker slope $\beta$, since only the transverse energy can change within one subband. The denominator comes from the finite depth of the filled states and partly offsets this reduction. The single subband is a strong simplification. It leaves out any charge in higher subbands and any exchange of electrons between subbands on heating. Electrons with more normal energy tunnel more easily, so such an exchange can change the enhancement, and the 8 percent is not a prediction for a real accumulation layer. A self-consistent effective-mass estimate (Hartree potential, hard wall) at this density puts only about 0.8 of the charge in the lowest subband near 0 K and 0.7 at 300 K. In that estimate the enhancement is about 8 percent if only the two-valley subbands tunnel, and roughly 70 percent if the four other valleys tunnel with no penalty for their large transverse wave vector. It can thus lie below or above the metal-gate value. The estimate shows only that the level structure of the emitter changes the result. The 17 percent result therefore requires a parabolic oxide band and a deep, metal-like emitter, as well as negligible collector interference and a fixed barrier and field.

\section*{Numbers as computed}
\begin{verbatim}
barrier height                       3.15 eV
oxide mass                           0.42 m0
oxide field                          10.0 MV/cm
oxide thickness                      8.0 nm
oxide voltage drop                   8.0 V
gate band depth                      10.0 eV
gate electron mass                   1.00 m0
tunnelling distance at Fermi level   3.15 nm
decay constant sqrt(2 m phi)/hbar    5.893 1/nm
slope c                              11.786 1/eV
energy width 1/c                     84.8 meV
exponent B                           24.750 (no unit)
kT at 300 K                          25.85 meV
c*kT at 300 K                        0.3047 (no unit)
pi*c*kT at 300 K                     0.9572 rad
sin(pi*c*kT)                         0.8176 (no unit)
enhancement factor R at 300 K        1.1708 (no unit)
thermal enhancement at 300 K         17.1 percent
short form (pi*c*kT)^2/6             15.3 percent
temperature where c*kT = 1           985 K
current density J0, closed form      8.730e-04 A/cm2
current density at 300 K, closed     1.022e-03 A/cm2
R at 77 K: formula, full WKB       1.0101, 1.0105 (no unit)
R at 300 K: formula, full WKB       1.1708, 1.1770 (no unit)
R at 400 K: formula, full WKB       1.3337, 1.3447 (no unit)
J0 error of closed form, 10 MV/cm    3.73 percent
J0 error of closed form, 5 MV/cm     1.95 percent
R, exact Airy, gate mass 1.00        1.1761 (no unit)
R, exact Airy, gate mass 0.42        1.1735 (no unit)
J0 exact Airy / full WKB             1.99 (no unit)
R for oxide mass 0.50                1.2079 (no unit)
optical permittivity, rough          2.1 (relative)
R with image force, full WKB         1.1834 (no unit)
J0 gain from image force             12.0 times
barrier drop that imitates R         13.0 meV
field rise that imitates R           0.59 percent
illustrative barrier drop            30 meV
current gain from that drop          1.44 times
trapped electrons at mid-oxide       1.0e+12 1/cm2
static permittivity of SiO2, rough   3.9 (relative)
emitter field loss from trapping     0.232 MV/cm
current factor from trapping         0.530 (no unit)
silicon transverse mass, rough       0.19 m0
silicon valleys in subband           2 (count)
silicon accumulation sheet density   2.16e+13 1/cm2
silicon Fermi level above subband    136 meV
silicon one-subband enhancement      8.0 percent
charge to breakdown, rough           10 C/cm2
time to pass that charge at 300 K    2.7 h
\end{verbatim}
